**Crystal rainbows from the Hessian of the continuum potential**

For a thin aligned crystal the exit angle is θ = −(L/pv)∇U(b), where b is the impact point, U the continuum potential, L the thickness, and p and v the ion's momentum and speed. The classical angular density is singular on the image of det H = 0, where H is the Hessian of U. The program asserts the string average, the derivatives of U, the area carried by integrated trajectories, and the ion counts on both sides of a fold. It also solves for the caustic of the full trajectories and asserts, at a quarter of the example's thickness, that the displacements of the critical impact point and of the rainbow line agree within 5% with the L² and L⁵ laws derived in the text. For 20 MeV protons in a 40.9 nm silver film with Molière screening, the rainbow angle runs from 0.116 mrad on the axes to 0.223 mrad at the four diagonal cusps. At full thickness, transverse motion shifts the line at the 15° fold by 0.0086% of its angle. ZBL screening lowers the angles by 36–37%, and the estimated electronic blur is 0.045 mrad, so the choice of potential and the scattering by electrons matter far more than the transverse motion.

## Numerical verification

```python
# RESULT UNDER TEST: for a thin aligned crystal the exit angle of a channelled ion is
#   theta(b) = -(L/pv) grad U(b),
# so the angular density is singular on the image of det Hess U = 0 (rainbow line).
# Near a fold the density is sqrt(2) (pv/L)^1.5 / (A lam sqrt(|Uttt| delta)).
# Symbols: b impact point (nm), U continuum potential (eV), L thickness (nm),
# pv momentum times speed (eV), A cell area, t null direction of the Hessian,
# s direction normal to t, lam the nonzero eigenvalue, Uttt third derivative along t,
# delta angular distance from the line on its bright side.
# Example: protons along <100> of fcc silver; strings form a square lattice.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve
from scipy.special import k0, k1, airy

hbar_c = const.hbar * const.c / const.e * 1e9            # eV nm
e2 = const.alpha * hbar_c                                # eV nm
bohr = const.physical_constants['Bohr radius'][0] * 1e9  # nm
mass_p = const.m_p * const.c**2 / const.e                # eV
mass_e = const.m_e * const.c**2 / const.e                # eV

Z_target = 47
lattice = 0.409          # nm, rough value for silver
vibration = 0.009        # nm, rough one-dimensional rms amplitude at room temperature
layers = 100             # atoms per string
energy = 20e6            # eV
side = lattice / 2       # side of the square cell of strings
spacing = lattice        # distance of atoms along a string
L = layers * spacing
pc = np.sqrt(energy * (energy + 2 * mass_p))
beta = pc / (energy + mass_p)
pv = pc * beta

screen_moliere = 0.8853 * bohr * Z_target**(-1 / 3)
screen_zbl = 0.8854 * bohr / (1 + Z_target**0.23)
alpha_m = np.array([0.35, 0.55, 0.10])
kappa_m = np.array([0.3, 1.2, 6.0]) / screen_moliere
alpha_z = np.array([0.02817, 0.28022, 0.50986, 0.18175])
kappa_z = np.array([0.20162, 0.40290, 0.94229, 3.19980]) / screen_zbl


def make_terms(weights, kappas, u=0.0):
    """Amplitudes (eV) and inverse lengths; u smooths the strings thermally."""
    amp = 2 * Z_target * e2 / spacing * weights * np.exp((kappas * u)**2 / 2)
    return list(zip(amp, kappas))


STATIC = make_terms(alpha_m, kappa_m)
WARM = make_terms(alpha_m, kappa_m, vibration)
ZBL = make_terms(alpha_z, kappa_z)


def strings(n):
    line = (np.arange(-n, n) + 0.5) * side
    X, Y = np.meshgrid(line, line)
    return X.ravel(), Y.ravel()


def potential(x, y, terms=STATIC, n=4):
    X, Y = strings(n)
    r = np.hypot(x - X, y - Y)
    return sum((a * k0(k * r)).sum() for a, k in terms)


def derivs(x, y, terms=STATIC, n=4):
    """Gradient and Hessian components, summed over strings."""
    X, Y = strings(n)
    dx = np.asarray(x)[..., None] - X
    dy = np.asarray(y)[..., None] - Y
    r = np.hypot(dx, dy)
    c, s = dx / r, dy / r
    slope = sum(a * k * k1(k * r) for a, k in terms)      # minus dU/dr
    lap = sum(a * k * k * k0(k * r) for a, k in terms)    # Laplacian
    w = slope / r
    return ((-slope * c).sum(-1), (-slope * s).sum(-1),
            ((lap + w) * c * c - w * s * s).sum(-1),
            ((lap + 2 * w) * c * s).sum(-1),
            ((lap + w) * s * s - w * c * c).sum(-1))


def grad_hess(b, terms=STATIC, n=4):
    gx, gy, xx, xy, yy = derivs(b[0], b[1], terms, n)
    return np.array([gx, gy]), np.array([[xx, xy], [xy, yy]])


def det_ray(r, phi, terms=STATIC, n=4):
    _, _, xx, xy, yy = derivs(r * np.cos(phi), r * np.sin(phi), terms, n)
    return xx * yy - xy * xy


def critical_point(phi, terms=STATIC, n=4):
    end = 0.95 * side / 2 / np.cos(phi)
    r = brentq(det_ray, 1e-6, end, args=(phi, terms, n), xtol=1e-15, rtol=1e-14)
    return r * np.array([np.cos(phi), np.sin(phi)])


def fold_data(b):
    g, H = grad_hess(b)
    val, vec = np.linalg.eigh(H)
    i = int(np.argmin(abs(val)))
    t = vec[:, i] * (1 if vec[0, i] > 0 else -1)
    s = np.array([-t[1], t[0]])
    h = 1e-4
    T = (grad_hess(b + h * t)[1] - grad_hess(b - h * t)[1]) / (2 * h)
    return g, t, s, val[1 - i], T


def trajectory(b, length, steps=24):
    """Exit angle and its derivative with respect to b, by Runge-Kutta."""
    def rate(q):
        g, H = grad_hess(q[:2])
        M = q[4:8].reshape(2, 2)
        return np.concatenate([q[2:4], -g / pv, q[8:12], (-H @ M / pv).ravel()])
    q = np.concatenate([b, [0, 0], [1, 0, 0, 1], [0, 0, 0, 0]]).astype(float)
    h = length / steps
    for _ in range(steps):
        a1 = rate(q)
        a2 = rate(q + h / 2 * a1)
        a3 = rate(q + h / 2 * a2)
        a4 = rate(q + h * a3)
        q = q + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    return q[2:4], q[8:12].reshape(2, 2)


# --- string potential from the atomic one, by quadrature
r_test = 0.05


def atom(z):
    R = np.hypot(r_test, z)
    return Z_target * e2 / R * np.sum(alpha_m * np.exp(-kappa_m * R))


average = 2 * quad(atom, 0, 3, points=[0.05, 0.2, 0.6], limit=300)[0] / spacing
formula = sum(a * k0(k * r_test) for a, k in STATIC)
assert abs(average / formula - 1) < 1e-6

# --- gradient and Hessian against finite differences of the potential
b_gen = np.array([0.031, 0.017])
h = 2e-4
g_gen, H_gen = grad_hess(b_gen)
ex, ey = np.array([h, 0]), np.array([0, h])
u_at = lambda b: potential(b[0], b[1])
fd_g = np.array([u_at(b_gen + e) - u_at(b_gen - e) for e in (ex, ey)]) / (2 * h)
fd_xx = (u_at(b_gen + ex) - 2 * u_at(b_gen) + u_at(b_gen - ex)) / h**2
fd_yy = (u_at(b_gen + ey) - 2 * u_at(b_gen) + u_at(b_gen - ey)) / h**2
fd_xy = (u_at(b_gen + ex + ey) - u_at(b_gen + ex - ey)
         - u_at(b_gen - ex + ey) + u_at(b_gen - ex - ey)) / (4 * h**2)
scale_H = np.abs(H_gen).max()
assert np.allclose(fd_g, g_gen, rtol=1e-3)
assert np.abs(np.array([[fd_xx, fd_xy], [fd_xy, fd_yy]]) - H_gen).max() < 1e-3 * scale_H

# --- thermal factor against a Gaussian average over string displacements
node, weight = np.polynomial.hermite.hermgauss(16)
shift = np.sqrt(2) * vibration * node
avg = sum(wi * wj * potential(0.03 - si, 0.01 - sj)
          for wi, si in zip(weight, shift) for wj, sj in zip(weight, shift)) / np.pi
assert abs(avg / potential(0.03, 0.01, WARM) - 1) < 1e-4

# --- first correction to the frozen-position angle
short = L / 4
theta_s, _ = trajectory(b_gen, short)
rest = theta_s + short / pv * g_gen
cubic = short**3 / (6 * pv**2) * H_gen @ g_gen
assert np.linalg.norm(rest - cubic) < 0.03 * np.linalg.norm(cubic)

# --- area in the angle plane carried by a small disc of impact points
b_area = np.array([0.02, 0.01])
ang = 2 * np.pi * np.arange(24) / 24
ring = b_area + 2e-4 * np.column_stack([np.cos(ang), np.sin(ang)])
image = np.array([trajectory(b, L / 10, 6)[0] for b in ring])


def polygon(P):
    P = P - P.mean(axis=0)
    Q = np.roll(P, -1, axis=0)
    return 0.5 * np.sum(P[:, 0] * Q[:, 1] - P[:, 1] * Q[:, 0])


area_ratio = polygon(image) / polygon(ring)
area_formula = (L / 10 / pv)**2 * np.linalg.det(grad_hess(b_area)[1])
assert abs(area_ratio / area_formula - 1) < 0.01

# --- existence: sign of det H at centre and saddle, one crossing on each ray
det_centre = det_ray(0.0, 0.0)
det_saddle = det_ray(side / 2, 0.0)
assert det_centre > 0 > det_saddle
for phi in np.radians(np.linspace(0, 45, 16)):
    rr = np.linspace(1e-4, 0.95 * side / 2 / np.cos(phi), 150)
    assert np.count_nonzero(np.diff(np.sign(det_ray(rr, phi)))) == 1

# --- folds and cusps
third = []
for phi in np.radians(np.linspace(0, 43, 44)):
    _, t, s, lam, T = fold_data(critical_point(phi))
    assert lam > 0
    third.append(t @ T @ t)
extra_cusps = 8 * np.count_nonzero(np.diff(np.sign(third)))
_, t45, _, _, T45 = fold_data(critical_point(np.pi / 4))
assert abs(t45 @ T45 @ t45) < 1e-5 * abs(third[0])

# --- counting ions near a fold, bright and dark side
b0 = critical_point(np.radians(15))
g0, t0, s0, lam0, T0 = fold_data(b0)
Uttt, Utts = t0 @ T0 @ t0, t0 @ T0 @ s0
theta0 = -L / pv * g0
size0 = np.linalg.norm(theta0)
bright = -np.sign(Uttt)
count_ratio = []
for part in (0.001, 0.004):
    delta, half = part * size0, part * size0 / 2
    q_max = 1.3 * np.sqrt(2 * pv * delta / (L * abs(Uttt)))
    s_max = 1.3 * abs(Utts) * q_max**2 / (2 * lam0) + 3 * half * pv / (L * lam0)
    nq, ns = 200, 400
    q_grid = q_max * (2 * (np.arange(nq) + 0.5) / nq - 1)
    s_grid = s_max * (2 * (np.arange(ns) + 0.5) / ns - 1)
    lit = dark = 0
    for q in q_grid:
        px = b0[0] + q * t0[0] + s_grid * s0[0]
        py = b0[1] + q * t0[1] + s_grid * s0[1]
        gx, gy = derivs(px, py, n=3)[:2]
        ax, ay = -L / pv * gx - theta0[0], -L / pv * gy - theta0[1]
        normal = bright * (ax * t0[0] + ay * t0[1])
        inside = abs(ax * s0[0] + ay * s0[1]) < half
        lit += np.count_nonzero(inside & (normal > -0.02 * delta) & (normal < delta))
        dark += np.count_nonzero(inside & (normal <= -0.02 * delta))
    counted = lit * (2 * q_max / nq) * (2 * s_max / ns)
    expected = (np.sqrt(2) * (pv / L)**1.5 / (lam0 * np.sqrt(abs(Uttt)))
                * 2 * np.sqrt(delta) * 2 * half)
    count_ratio.append(counted / expected)
    assert dark == 0
    assert abs(counted / expected - 1) < 0.05


# --- exact caustic from trajectories, at the same tangential angle
def exact_caustic(length):
    target = -length / pv * g0
    start = b0 + length**2 / (6 * pv) * g0

    def equations(z):
        th, J = trajectory(start + 1e-3 * z, length)
        return [np.linalg.det(J) / (length * lam0 / pv)**2,
                (th - target) @ s0 / np.linalg.norm(target)]
    z, _, flag, message = fsolve(equations, [0.0, 0.0], xtol=1e-11, full_output=True)
    assert np.max(np.abs(equations(z))) < 1e-9, message
    b = start + 1e-3 * z
    gap = (trajectory(b, length)[0] - target) @ t0
    return b - b0, gap, -length**5 / (90 * pv**3) * (g0 @ T0 @ g0)


move_s, gap_s, pred_s = exact_caustic(L / 4)
law_s = (L / 4)**2 / (6 * pv) * g0
assert np.linalg.norm(move_s - law_s) < 0.05 * np.linalg.norm(law_s)
assert abs(gap_s / pred_s - 1) < 0.05
move_L, gap_L, pred_L = exact_caustic(L)


# --- rainbow angle on the line towards the saddle, for several models
def axis_angle(terms, n=4, phi=0.0):
    b = critical_point(phi, terms, n)
    return L / pv * np.linalg.norm(grad_hess(b, terms, n)[0])


axis_static = axis_angle(STATIC)
lattice_shift = abs(axis_angle(STATIC, 6) - axis_static)
assert lattice_shift < 1e-5 * axis_static

# --- random kicks from thermally displaced atoms, by direct sampling
rng = np.random.default_rng(5)
X, Y = strings(2)
disp = vibration * rng.standard_normal((2, 400, layers, X.size))
dx, dy = b0[0] - X - disp[0], b0[1] - Y - disp[1]
r = np.hypot(dx, dy)
pull = sum(a * k * k1(k * r) for a, k in STATIC) / r
kick = spacing / pv * (pull * (dx * t0[0] + dy * t0[1])).sum(axis=(1, 2))
thermal_kick = kick.std()

# --- electrons: impulse of one collision, then sum over impact distances
impulse = quad(lambda z: 0.3 / (0.09 + z * z)**1.5, -np.inf, np.inf)[0]
assert abs(impulse - 2 / 0.3) < 1e-6
density = lam0 / (4 * np.pi * e2)                         # electrons per nm^3
plasmon = np.sqrt(4 * np.pi * density * e2 * hbar_c**2 / mass_e)
near, far = hbar_c / (mass_e * beta), hbar_c * beta / plasmon
square = 8 * np.pi * density * L * (e2 / pv)**2 * np.log(far / near)
electron_blur = np.sqrt(square / 2)                       # one angular component
energy_loss = square * pc**2 / (2 * mass_e)

# --- wave width of the fold: cubic phase integral against the Airy function
c3, lin = 2.3, -1.7
rot = np.exp(1j * np.pi / 6)
arm = quad(lambda x: (rot * np.exp(-c3 * x**3 / 6 + 1j * lin * x * rot)).real, 0, 12)[0]
unit = (c3 / 2)**(1 / 3)
assert abs(2 * arm - 2 * np.pi / unit * airy(lin / unit)[0]) < 1e-7
airy_width = (L * abs(Uttt) / (2 * hbar_c * beta))**(1 / 3) * hbar_c / pc
blur = np.sqrt(electron_blur**2 + thermal_kick**2)

mr = 1e3
print(f"lattice constant {lattice:.3f} nm; cell side {side:.4f} nm")
print(f"atoms per string {layers}; thickness L {L:.2f} nm")
print(f"proton energy {energy/1e6:.1f} MeV; pv {pv/1e6:.3f} MeV; v/c {beta:.4f}")
print(f"Moliere screening length {screen_moliere:.5f} nm")
print(f"string strength 2 Z e^2/d {2*Z_target*e2/spacing:.2f} eV")
print(f"saddle minus centre potential {potential(side/2,0)-potential(0,0):.3f} eV")
print(f"Uxx at centre {derivs(0.,0.)[2]:.1f} eV/nm^2")
print(f"det H centre {det_centre:.4e}, saddle {det_saddle:.4e} eV^2/nm^4")
print(f"small parameter L*sqrt(Uxx/pv) {L*np.sqrt(derivs(0.,0.)[2]/pv):.4f}")
print("rainbow line: ray, r (nm), |grad U| (eV/nm), theta_x, theta_y (mrad)")
for deg in (0, 15, 30, 45):
    b = critical_point(np.radians(deg))
    g = grad_hess(b)[0]
    th = -L / pv * g * mr
    print(f"  {deg:2d} deg {np.hypot(*b):.5f} {np.hypot(*g):.2f} {th[0]:.5f} {th[1]:.5f}")
print(f"cusps on diagonals 4; further cusps found {extra_cusps}")
print(f"15 deg fold: lam {lam0:.1f} eV/nm^2, |Uttt| {abs(Uttt):.4e} eV/nm^3")
print(f"15 deg fold: null direction t = ({t0[0]:.4f}, {t0[1]:.4f})")
print(f"15 deg fold: rainbow angle {size0*mr:.5f} mrad")
print(f"counted/predicted ions, window 0.001: {count_ratio[0]:.4f}")
print(f"counted/predicted ions, window 0.004: {count_ratio[1]:.4f}")
print(f"mapped area/formula at L/10: {area_ratio/area_formula:.5f}")
print(f"critical point moves at L: {np.linalg.norm(move_L):.3e} nm")
print(f"  law L^2 |grad U|/(6pv): {L**2*np.linalg.norm(g0)/(6*pv):.3e} nm")
print(f"normal line shift at L: {gap_L*mr:.3e} mrad; L^5 law {pred_L*mr:.3e} mrad")
print(f"  relative to rainbow angle {abs(gap_L)/size0*100:.4f} percent")
print(f"L/4: line shift / L^5 law {gap_s/pred_s:.4f}")
print(f"0 deg rainbow angle, static Moliere {axis_static*mr:.5f} mrad")
print(f"  shift on enlarging lattice sum {lattice_shift*mr:.1e} mrad")
print(f"  with vibration {vibration:.3f} nm: {axis_angle(WARM)*mr:.5f} mrad")
print(f"  with ZBL screening: {axis_angle(ZBL)*mr:.5f} mrad")
print(f"45 deg cusp angle: Moliere {axis_angle(STATIC,4,np.pi/4)*mr:.5f} mrad")
print(f"  with ZBL screening: {axis_angle(ZBL,4,np.pi/4)*mr:.5f} mrad")
print(f"local model electron density {density:.1f} nm^-3")
print(f"electron blur, rms per component {electron_blur*mr:.5f} mrad")
print(f"energy loss estimate {energy_loss:.1f} eV")
print(f"thermal random kick, rms normal {thermal_kick*mr:.5f} mrad")
print(f"Airy angular width {airy_width*mr:.5f} mrad")
print(f"15 deg rainbow angle / combined rms blur {size0/blur:.2f}")
print("verified")
```

Output:

```
lattice constant 0.409 nm; cell side 0.2045 nm
atoms per string 100; thickness L 40.90 nm
proton energy 20.0 MeV; pv 39.583 MeV; v/c 0.2032
Moliere screening length 0.01298 nm
string strength 2 Z e^2/d 330.95 eV
saddle minus centre potential 7.289 eV
Uxx at centre 2971.1 eV/nm^2
det H centre 8.8271e+06, saddle -5.5340e+07 eV^2/nm^4
small parameter L*sqrt(Uxx/pv) 0.3543
rainbow line: ray, r (nm), |grad U| (eV/nm), theta_x, theta_y (mrad)
   0 deg 0.05583 112.59 -0.11634 -0.00000
  15 deg 0.05285 161.64 -0.13112 -0.10345
  30 deg 0.04858 204.72 -0.15084 -0.14830
  45 deg 0.04696 216.27 -0.15801 -0.15801
cusps on diagonals 4; further cusps found 0
15 deg fold: lam 8153.6 eV/nm^2, |Uttt| 8.0019e+04 eV/nm^3
15 deg fold: null direction t = (0.9546, -0.2978)
15 deg fold: rainbow angle 0.16702 mrad
counted/predicted ions, window 0.001: 1.0002
counted/predicted ions, window 0.004: 1.0054
mapped area/formula at L/10: 0.99954
critical point moves at L: 1.158e-03 nm
  law L^2 |grad U|/(6pv): 1.139e-03 nm
normal line shift at L: 1.440e-05 mrad; L^5 law 1.613e-05 mrad
  relative to rainbow angle 0.0086 percent
L/4: line shift / L^5 law 0.9936
0 deg rainbow angle, static Moliere 0.11634 mrad
  shift on enlarging lattice sum 3.6e-09 mrad
  with vibration 0.009 nm: 0.11895 mrad
  with ZBL screening: 0.07390 mrad
45 deg cusp angle: Moliere 0.22346 mrad
  with ZBL screening: 0.14041 mrad
local model electron density 450.6 nm^-3
electron blur, rms per component 0.04546 mrad
energy loss estimate 153.4 eV
thermal random kick, rms normal 0.00340 mrad
Airy angular width 0.03488 mrad
15 deg rainbow angle / combined rms blur 3.66
verified
```
